# Thermal electron mobility in helium and its first field correction: verification in Python

```python
"""Reduced mobility of thermal electrons in helium.
Result under test: mu*N = e*<v>/(3*k*T*s), <v> = sqrt(8*k*T/(pi*m)),
for a constant momentum-transfer cross section s; N is the atom density,
T the gas temperature, m the electron mass and M the atom mass.
Also tested: field heating with f0 ~ exp(-x)*(x+h)**h, x = energy/(k*T),
h = (M/(6*m))*(e*E/(N*s*k*T))**2, the low-energy slope of s caused by the
polarization of the atom, and the screened Coulomb cross section.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, roots_genlaguerre, spherical_jn, spherical_yn

rng = np.random.default_rng(12345)
e, m, kB = sc.e, sc.m_e, sc.k
M = sc.physical_constants["alpha particle mass"][0] + 2 * m
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]

# Inputs: illustrative values. electron_density is used only in the Coulomb
# estimate; space charge is left out, though at this density it can change
# the field in a centimetre-sized swarm strongly.
s = 5.5e-20                 # m^2
T = 300.0                   # K
pressure_torr = 100.0
reduced_field_td = 0.005    # 1 Td = 1e-21 V m^2
electron_density = 1e12     # m^-3
alpha = 1.4                 # rough helium polarizability, atomic units


def reduced_mobility(temperature):
    mean_speed = np.sqrt(8 * kB * temperature / (np.pi * m))
    return e * mean_speed / (3 * kB * temperature * s)


kT = kB * T
v_mean = np.sqrt(8 * kT / (np.pi * m))
muN = reduced_mobility(T)
naive_muN = e / (m * s * v_mean)

# Random flights: diffusion from the velocity correlation.
# Angular law (1 + skew*cos)/2, so s = s_total*(1 - skew/3).
samples, legs, skew = 400000, 10, -0.6
s_total = s / (1 - skew / 3)
speed = np.linalg.norm(rng.normal(size=(samples, 3)), axis=1) * np.sqrt(kT / m)
forward = np.ones(samples)      # cosine between present and first direction
projected_path = np.zeros(samples)
for _ in range(legs):
    projected_path += forward * rng.exponential(1 / s_total, samples)
    r = rng.random(samples)
    c = (-1 + np.sqrt(1 - skew * (2 - skew - 4 * r))) / skew
    phi = 2 * np.pi * rng.random(samples)
    side = np.sqrt(np.maximum(0, 1 - forward**2) * np.maximum(0, 1 - c**2))
    forward = np.clip(forward * c + side * np.cos(phi), -1, 1)
muN_flights = e * np.mean(speed * projected_path) / (3 * kT)
# statistical error is about half a percent
assert abs(muN_flights / muN - 1) < 0.025
assert abs(muN / 2.5e25 - 1) < 0.02


def heated_swarm(h):
    """Mobility relative to its thermal value, and mean energy/(k*T)."""
    def f0(x):
        return np.exp(-x + h * np.log1p(x / h))
    norm = quad(lambda x: np.sqrt(x) * f0(x), 0, np.inf, limit=200)[0]
    drift = quad(lambda x: x * x / (x + h) * f0(x), 0, np.inf, limit=200)[0]
    energy = quad(lambda x: x**1.5 * f0(x), 0, np.inf, limit=200)[0]
    return drift / norm * gamma(1.5), energy / norm


# Collision simulation with moving atoms, in units m = k*T = N*s = 1.
# Trial events come at a constant rate; a trial is a real collision with
# probability (relative speed)/(largest speed).
mass_ratio, h_test, top_speed, electrons = 100.0, 1.0, 5.5, 20000
acceleration = np.sqrt(6 * h_test / mass_ratio)
v = rng.normal(size=(electrons, 3))
burn_in, total_steps = 900, 1800
sum_drift = sum_energy = 0.0
for step in range(total_steps):
    v[:, 0] += acceleration * rng.exponential(1 / top_speed, electrons)
    if step >= burn_in:
        sum_drift += v[:, 0].mean()
        sum_energy += 0.5 * np.einsum("ij,ij->i", v, v).mean()
    atom = rng.normal(size=(electrons, 3)) / np.sqrt(mass_ratio)
    rel = v - atom
    g = np.sqrt(np.einsum("ij,ij->i", rel, rel))
    hit = np.nonzero(rng.random(electrons) < g / top_speed)[0]
    cos_t = 2 * rng.random(hit.size) - 1
    sin_t = np.sqrt(1 - cos_t**2)
    phi = 2 * np.pi * rng.random(hit.size)
    new_dir = np.column_stack((cos_t, sin_t * np.cos(phi), sin_t * np.sin(phi)))
    centre = (v[hit] + mass_ratio * atom[hit]) / (1 + mass_ratio)
    v[hit] = centre + new_dir * (g[hit] * mass_ratio / (1 + mass_ratio))[:, None]
sim_drift = sum_drift / (total_steps - burn_in)
sim_energy = sum_energy / (total_steps - burn_in)
ratio_test, energy_test = heated_swarm(h_test)
drift_test = acceleration * np.sqrt(8 / np.pi) / 3 * ratio_test
# noise plus corrections of a few times the inverse mass ratio
assert abs(sim_drift / drift_test - 1) < 0.05
assert abs(sim_energy / energy_test - 1) < 0.04

# Heating in the example
EN = reduced_field_td * 1e-21
h = M / (6 * m) * (e * EN / (s * kT))**2
heated_ratio, heated_energy = heated_swarm(h)
heating_loss = 1 - heated_ratio
heating_loss_linear = 2 * (1 - np.log(2)) * h
small_h = 1e-3
assert abs((1 - heated_swarm(small_h)[0]) /
           (2 * (1 - np.log(2)) * small_h) - 1) < 0.03
h_ten = brentq(lambda q: heated_swarm(q)[0] - 0.9, 1e-3, 2)
EN_ten_td = EN * np.sqrt(h_ten / h) / 1e-21

# Energy dependence of s, atomic units; A is the scattering length
k_thermal = np.sqrt(2 * kT / hartree)
half_slope = 2 * np.pi / 5 * alpha * k_thermal
A = -half_slope + np.sqrt(half_slope**2 + s / a0**2 / (4 * np.pi))
core = np.sqrt(alpha) / np.arctan(np.sqrt(alpha) / A)


def phase_shift(l, k):
    """Hard core plus tail -alpha/(2 r^4): phase grown outward in ln(r)."""
    start = np.arctan(spherical_jn(l, k * core) / spherical_yn(l, k * core))

    def growth(log_r, d):
        radius = np.exp(log_r)
        z = k * radius
        wave = z * (np.cos(d[0]) * spherical_jn(l, z)
                    - np.sin(d[0]) * spherical_yn(l, z))
        return [alpha / (k * radius**3) * wave**2]
    sol = solve_ivp(growth, (np.log(core), np.log(40 / k)), [start],
                    rtol=1e-8, atol=1e-12)
    return sol.y[0, -1]


def model_section(k):
    """s and p waves; the omitted higher terms are tiny at these k."""
    return 4 * np.pi * np.sin(phase_shift(0, k) - phase_shift(1, k))**2 / k**2


k_small = 0.001
slope_numeric = (model_section(k_small) / (4 * np.pi) - A**2) / k_small
slope_formula = 4 * np.pi / 5 * alpha * A
# the next term, of order k*ln(k), leaves a percent or so
assert abs(slope_numeric / slope_formula - 1) < 0.04


def linear_section(x):
    return 4 * np.pi * (A**2 + slope_formula * k_thermal * np.sqrt(x))


linear_change = quad(lambda x: x * np.exp(-x) * linear_section(1.0)
                     / linear_section(x), 0, np.inf)[0] - 1
nodes, weights = roots_genlaguerre(10, 1)
section_at_kT = model_section(k_thermal)
model_change = sum(w * section_at_kT / model_section(k_thermal * np.sqrt(x))
                   for x, w in zip(nodes, weights)) - 1
assert -0.06 < linear_change < 0 and -0.06 < model_change < 0

# Density, drift, multiple scattering
N = pressure_torr * sc.torr / kT
field = EN * N
mobility = muN / N
free_path = 1 / (N * s)
reduced_wavelength = sc.hbar / np.sqrt(2 * m * kT)

# Coulomb collisions at electron energy k*T; b_right: 90-degree deflection
b_right = e**2 / (4 * np.pi * sc.epsilon_0 * 2 * kT)


def coulomb_section(density):
    screening = np.sqrt(sc.epsilon_0 * kT / (density * e**2))
    return 2 * np.pi * b_right**2 * np.log(1 + (screening / b_right)**2)


cut = np.sqrt(sc.epsilon_0 * kT / (1e18 * e**2)) / b_right
direct = quad(lambda b: 2 * np.pi * b * (1 - np.cos(2 * np.arctan2(1, b))),
              0, cut, limit=200)[0] * b_right**2
assert abs(direct / coulomb_section(1e18) - 1) < 1e-6
ion_ratio = electron_density * coulomb_section(electron_density) / (N * s)
log_limit = brentq(lambda q: 10**q * coulomb_section(10**q) / (N * s) - 0.01,
                   12, 18)

print(f"Cross section: {s:.2e} m^2")
print(f"Gas temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT / e:.5f} eV")
print(f"Mean thermal speed: {v_mean:.4e} m/s")
print(f"Reduced mobility, formula: {muN:.4e} 1/(V m s)")
print(f"Reduced mobility, random flights: {muN_flights:.3e} 1/(V m s)")
print(f"Quick estimate e/(m s <v>): {naive_muN:.3e} 1/(V m s)")
print(f"Quick estimate / formula: {naive_muN / muN:.4f}")
print(f"Reduced mobility at 400 K: {reduced_mobility(400.0):.3e} 1/(V m s)")
print(f"Pressure: {pressure_torr:.0f} Torr")
print(f"Atom density: {N:.4e} m^-3")
print(f"Mobility: {mobility * 1e4:.4e} cm^2/(V s)")
print(f"Reduced field: {reduced_field_td:.3f} Td")
print(f"Field: {field / 100:.4f} V/cm")
print(f"Drift speed, no heating: {muN * EN:.1f} m/s")
print(f"Simulation test, mass ratio: {mass_ratio:.0f}, h: {h_test:.1f}")
print(f"Simulated mean energy: {sim_energy:.3f} kT")
print(f"Predicted mean energy: {energy_test:.3f} kT")
print(f"Simulated drift: {sim_drift:.4f} sqrt(kT/m)")
print(f"Predicted drift: {drift_test:.4f} sqrt(kT/m)")
print(f"Mass ratio M/m for helium: {M / m:.1f}")
print(f"Heating parameter h: {h:.5f}")
print(f"Mobility loss by heating: {100 * heating_loss:.3f} percent")
print(f"Same, first-order formula: {100 * heating_loss_linear:.3f} percent")
print(f"Mean energy with heating: {heated_energy:.4f} kT")
print(f"E/N for 10 percent mobility loss: {EN_ten_td:.4f} Td")
print(f"Polarizability, rough input: {alpha:.1f} a.u.")
print(f"Wave number at energy kT: {k_thermal:.5f} a.u.")
print(f"Scattering length fitted to s at kT: {A:.4f} a.u.")
print(f"Hard-core radius of the model: {core:.4f} a.u.")
print(f"Slope of s/(4 pi), phase shifts: {slope_numeric:.3f} a.u.")
print(f"Slope of s/(4 pi), formula: {slope_formula:.3f} a.u.")
print(f"Model s at energy kT: {section_at_kT * a0**2:.3e} m^2")
print(f"Mobility change, linear s(k): {100 * linear_change:.2f} percent")
print(f"Mobility change, model s(k): {100 * model_change:.2f} percent")
print(f"Recoil scale m/M: {100 * m / M:.4f} percent")
print(f"Mean free path: {free_path * 1e6:.3f} um")
print(f"Reduced wavelength at kT: {reduced_wavelength * 1e9:.3f} nm")
print(f"Wavelength / free path: {reduced_wavelength / free_path:.2e}")
print(f"Electron and ion density: {electron_density / 1e6:.1e} cm^-3")
print(f"Right-angle impact parameter: {b_right * 1e9:.2f} nm")
print(f"Coulomb cross section: {coulomb_section(electron_density):.3e} m^2")
print(f"Ion / atom collision rate: {ion_ratio:.2e}")
print(f"Ion density for 1 percent rate: {10**log_limit / 1e6:.2e} cm^-3")
print("checks complete")
```

Printed output:

```
Cross section: 5.50e-20 m^2
Gas temperature: 300 K
Thermal energy kT: 0.02585 eV
Mean thermal speed: 1.0760e+05 m/s
Reduced mobility, formula: 2.5226e+25 1/(V m s)
Reduced mobility, random flights: 2.519e+25 1/(V m s)
Quick estimate e/(m s <v>): 2.972e+25 1/(V m s)
Quick estimate / formula: 1.1781
Reduced mobility at 400 K: 2.185e+25 1/(V m s)
Pressure: 100 Torr
Atom density: 3.2188e+24 m^-3
Mobility: 7.8370e+04 cm^2/(V s)
Reduced field: 0.005 Td
Field: 0.1609 V/cm
Drift speed, no heating: 126.1 m/s
Simulation test, mass ratio: 100, h: 1.0
Simulated mean energy: 2.108 kT
Predicted mean energy: 2.100 kT
Simulated drift: 0.1046 sqrt(kT/m)
Predicted drift: 0.1042 sqrt(kT/m)
Mass ratio M/m for helium: 7296.3
Heating parameter h: 0.01504
Mobility loss by heating: 0.848 percent
Same, first-order formula: 0.923 percent
Mean energy with heating: 1.5147 kT
E/N for 10 percent mobility loss: 0.0224 Td
Polarizability, rough input: 1.4 a.u.
Wave number at energy kT: 0.04359 a.u.
Scattering length fitted to s at kT: 1.1759 a.u.
Hard-core radius of the model: 1.5006 a.u.
Slope of s/(4 pi), phase shifts: 4.102 a.u.
Slope of s/(4 pi), formula: 4.137 a.u.
Model s at energy kT: 5.384e-20 m^2
Mobility change, linear s(k): -3.39 percent
Mobility change, model s(k): -2.02 percent
Recoil scale m/M: 0.0137 percent
Mean free path: 5.649 um
Reduced wavelength at kT: 1.214 nm
Wavelength / free path: 2.15e-04
Electron and ion density: 1.0e+06 cm^-3
Right-angle impact parameter: 27.85 nm
Coulomb cross section: 1.040e-13 m^2
Ion / atom collision rate: 5.87e-07
Ion density for 1 percent rate: 3.33e+10 cm^-3
checks complete
```
